# Sixth-power thickness law for mobility limited by silicon film roughness: verification in Python

```python
# Result under test: for a hard-wall film of thickness t whose thickness varies
# with short-range covariance D^2 exp(-r^2/L^2), the ground-subband mobility is
#     mu = e m_z^2 t^6 / (pi^4 hbar m_t^2 S0),   S0 = pi D^2 L^2.
# m_z: confinement mass, m_t: in-plane mass, F = -dE1/dt: energy slope,
# S(q): roughness spectrum. Working units: eV, nm, fs; mobility in cm2/Vs.
import math
import numpy as np
from scipy import constants as const
from scipy import fft as sfft
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import dawsn, ive, j0

HBAR = const.hbar / const.e * 1e15                       # eV fs
H2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18    # eV nm^2
E2_EPS0 = const.e / const.epsilon_0 * 1e9                # eV nm
MZ, MT = 0.916, 0.19
H2M = 2 * H2 / MT                                        # hbar^2/m_t

# rough typical inputs
T_FILM, TEMP, DENS = 2.0, 150.0, 1e11 * 1e-14            # nm, K, nm^-2
RMS_SIDE, LCORR = 0.2, 1.3                               # nm
EPS_SI, EPS_OX = 11.7, 3.9
BARRIER, M_OX = 3.1, 0.5                                 # eV, m_e
DEF_POT, RHO, V_SOUND = 12.0, 2330.0, 9000.0             # eV, kg/m3, m/s
N_CHARGE = 1e10 * 1e-14                                  # nm^-2
KT = const.k * TEMP / const.e
D2 = 2 * RMS_SIDE**2
S0 = math.pi * D2 * LCORR**2                             # nm^4


def e1(t):
    return H2 * math.pi**2 / (MZ * t**2)


def slope(t):
    return 2 * H2 * math.pi**2 / (MZ * t**3)


def mobility_law(t):
    """Closed formula in SI (S0 from nm^4 to m^4), returned in cm2/Vs."""
    return (const.e * MZ**2 * (t * 1e-9)**6
            / (math.pi**4 * const.hbar * MT**2 * S0 * 1e-36) * 1e4)


# ---- test: energy slope from a diagonalized well ----
def well_energy(t, n=1500):
    h = t / (n + 1)
    c = H2 / MZ / h**2
    return eigh_tridiagonal(np.full(n, 2 * c), np.full(n - 1, -c),
                            select='i', select_range=(0, 0))[0][0]


slope_num = -(well_energy(T_FILM + 0.01) - well_energy(T_FILM - 0.01)) / 0.02
assert abs(slope_num / slope(T_FILM) - 1) < 5e-4


# ---- test: matrix element from splitting in a corrugated film ----
def corrugated_splitting(t0, amp, qx, nz=6, nk=3):
    """Split of the +-qx/2 pair when thickness is t0 + amp cos(qx x)."""
    x = np.arange(48) * 2 * math.pi / qx / 48
    g, w = np.polynomial.legendre.leggauss(24)
    u, wu = (g + 1) / 2, w / 2
    X, U = [a.ravel() for a in np.meshgrid(x, u, indexing='ij')]
    W = np.tile(wu, 48) / 48
    th = t0 + amp * np.cos(qx * X)
    dth = -amp * qx * np.sin(qx * X)
    f, fx, fu = [], [], []
    for j in range(-nk, nk):
        k = (j + 0.5) * qx
        wave = np.exp(1j * k * X)
        for n in range(1, nz + 1):
            s = np.sin(n * math.pi * U)
            f.append(wave * s)
            fx.append(1j * k * wave * s)
            fu.append(wave * n * math.pi * np.cos(n * math.pi * U))
    f, fx, fu = np.array(f).T, np.array(fx).T, np.array(fu).T
    dx = fx - (U * dth / th)[:, None] * fu
    dz = fu / th[:, None]
    weight = (W * th)[:, None]
    ham = (H2 / MT * dx.conj().T @ (weight * dx)
           + H2 / MZ * dz.conj().T @ (weight * dz))
    ev = eigh(ham, f.conj().T @ (weight * f), eigvals_only=True)
    return ev[1] - ev[0]


split_ratio = {}
for qx in (0.6, 3.0):
    split_ratio[qx] = (corrugated_splitting(T_FILM, 0.01, qx)
                       / (slope(T_FILM) * 0.01))
    assert abs(split_ratio[qx] - 1) < 0.01

# ---- test: roughness spectrum by quadrature ----
for q in (0.0, 0.5, 1.5):
    s_num = quad(lambda r: 2 * math.pi * r * D2 * math.exp(-(r / LCORR)**2)
                 * j0(q * r), 0, 12 * LCORR)[0]
    assert abs(s_num / (S0 * math.exp(-(q * LCORR)**2 / 4)) - 1) < 1e-6

# ---- test: transport factor from a discretized collision operator ----
ang = np.arange(120) * 2 * math.pi / 120
for b in (0.02, 0.3, 1.0):
    gain = np.exp(-b * (1 - np.cos(ang[:, None] - ang[None, :]))) / 120
    coll = np.diag(gain.sum(axis=1)) - gain
    resp = np.linalg.lstsq(coll, np.cos(ang), rcond=1e-10)[0]
    tau_rel = 2 * np.mean(resp * np.cos(ang))
    assert abs(tau_rel * (ive(0, b) - ive(1, b)) - 1) < 1e-6
b_small = 0.005
assert abs((1 - (ive(0, b_small) - ive(1, b_small))) / (1.5 * b_small) - 1) < 0.02

# ---- test: decay of a plane wave in random films, full E1(t+d) ----
NG, CELL, NREAL, DT, STEPS = 96, 1.5, 36, 1.6, 250
SIDE_STEP = 0.08 / math.sqrt(2)
rng = np.random.default_rng(7)
top = SIDE_STEP * rng.choice([-1.0, 1.0], (NREAL, NG, NG))
bottom = SIDE_STEP * rng.choice([-1.0, 1.0], (NREAL, NG, NG))
kg = 2 * math.pi * np.fft.fftfreq(NG, CELL)
kin = H2M / 2 * (kg[:, None]**2 + kg[None, :]**2)
kin_phase = np.exp(-1j * kin * DT / HBAR).astype(np.complex64)
K_WAVE = kg[7]
plane = np.exp(1j * K_WAVE * CELL * np.arange(NG))[:, None] * np.ones((1, NG))
plane = plane.astype(np.complex64)


def wave_decay_rate(t):
    pot = e1(t + top - bottom)
    pot -= pot.mean(axis=(1, 2), keepdims=True)
    pot_phase = np.exp(-1j * pot * DT / HBAR).astype(np.complex64)
    psi = np.repeat(plane[None], NREAL, axis=0)
    amps = []
    for _ in range(STEPS):
        psi = sfft.fft2(psi * pot_phase, overwrite_x=True)
        psi *= kin_phase
        psi = sfft.ifft2(psi, overwrite_x=True)
        amps.append(np.mean(psi * plane.conj()))
    time = DT * np.arange(1, STEPS + 1)
    use = time > 80
    return -np.polyfit(time[use], np.log(np.abs(np.array(amps)[use])**2), 1)[0]


T_A, T_B = 1.5, 1.8
rate_a, rate_b = wave_decay_rate(T_A), wave_decay_rate(T_B)
s_cells = 2 * SIDE_STEP**2 * CELL**2
pred_a = slope(T_A)**2 * s_cells / H2M / HBAR
pred_b = slope(T_B)**2 * s_cells / H2M / HBAR
wave_power = math.log(rate_a / rate_b) / math.log(T_B / T_A)
# tolerances: finite number of random films and finite k*(mean free path)
assert abs(rate_a / pred_a - 1) < 0.15, rate_a / pred_a
assert abs(rate_b / pred_b - 1) < 0.15, rate_b / pred_b
assert abs(wave_power - 6) < 0.6, wave_power

# ---- thermal mobility for any scattering strength w(q,t) in eV^2 nm^2 ----
XE, WE = np.polynomial.laguerre.laggauss(24)
gl, wl = np.polynomial.legendre.leggauss(32)
TH, WTH = math.pi * (gl + 1) / 2, math.pi * wl / 2
QQ = 2 * np.sqrt(2 * XE * KT / H2M)[:, None] * np.sin(TH / 2)[None, :]


def thermal_mobility(strength, t):
    w = strength(QQ, t) * np.ones_like(QQ)
    rate = (w * (1 - np.cos(TH)) * WTH).sum(axis=1) / math.pi / H2M / HBAR
    return 10 * H2M / HBAR**2 * np.sum(WE * XE / rate)


def local_power(strength, t):
    up, dn = 1.02 * t, 0.98 * t
    return (math.log(thermal_mobility(strength, up)
                     / thermal_mobility(strength, dn)) / math.log(up / dn))


def coulomb(q, t):
    """Electron-electron energy kernel: silicon slab between thick oxides."""
    g, w = np.polynomial.legendre.leggauss(40)
    z = t * (g + 1) / 2
    p = w * np.sin(math.pi * z / t)**2                   # normalized charge
    dist = np.abs(z[:, None] - z[None, :])
    qf = np.ravel(q)
    direct = np.array([p @ np.exp(-k * dist) @ p for k in qf])
    moment = np.cosh(qf[:, None] * (z - t / 2)) @ p
    h = qf * t / 2
    image = ((EPS_SI - EPS_OX) * moment**2 * np.exp(-h)
             / (EPS_SI * np.sinh(h) + EPS_OX * np.cosh(h)))
    return (E2_EPS0 / (2 * EPS_SI * qf) * (direct + image)).reshape(np.shape(q))


thin_limit = coulomb(np.array([1e-5]), T_FILM)[0] * 2e-5 * EPS_OX / E2_EPS0
assert abs(thin_limit - 1) < 1e-3


def dielectric(q, t):
    y = q * math.sqrt(H2M / (8 * KT))
    return 1 + coulomb(q, t) * DENS / KT * dawsn(y) / y


def finite_well(t):
    def match(en):
        k = math.sqrt(en * MZ / H2)
        kap = math.sqrt(M_OX * (BARRIER - en) / H2)
        return k * math.tan(k * t / 2) - MZ / M_OX * kap
    return brentq(match, 1e-6, e1(t) * (1 - 1e-9), xtol=1e-14)


def finite_slope(t):
    return (finite_well(t - 1e-3) - finite_well(t + 1e-3)) / 2e-3


def nonlinear_factor(x):
    """Estimate of the zero-q spectrum of E1(t+d) over its linear value; x = D/t.

    The full Gaussian average over d diverges at t+d = 0; the 8-point rule
    and the four-term sum leave out the far tails.
    """
    z, w = np.polynomial.hermite_e.hermegauss(8)
    w = w / w.sum()
    total = 0.0
    for n in range(1, 5):
        he = np.polynomial.hermite_e.hermeval(z, [0] * n + [1])
        total += np.sum(w * he / (1 + x * z)**2)**2 / math.factorial(n) / n
    return total / (4 * x * x)


assert abs((nonlinear_factor(0.02) - 1) / (14.25 * 0.02**2) - 1) < 0.05
overlap = quad(lambda z: (2 / T_FILM * math.sin(math.pi * z / T_FILM)**2)**2,
               0, T_FILM)[0]
assert abs(overlap * 2 * T_FILM / 3 - 1) < 1e-8


def w_bare(q, t): return slope(t)**2 * S0
def w_range(q, t): return w_bare(q, t) * np.exp(-(q * LCORR)**2 / 4)
def w_screen(q, t): return w_bare(q, t) / dielectric(q, t)**2
def w_barrier(q, t): return finite_slope(t)**2 * S0
def w_nonlin(q, t): return w_bare(q, t) * nonlinear_factor(math.sqrt(D2) / t)


def w_phonon(q, t):
    return (DEF_POT**2 * KT * const.e / (RHO * V_SOUND**2) * 1e27
            * 3 / (2 * t))


def w_charge(q, t): return N_CHARGE * (coulomb(q, t) / dielectric(q, t))**2


def w_rough_all(q, t):
    return (w_barrier(q, t) * nonlinear_factor(math.sqrt(D2) / t)
            * np.exp(-(q * LCORR)**2 / 4) / dielectric(q, t)**2)


def w_total(q, t):
    return w_rough_all(q, t) + w_phonon(q, t) + w_charge(q, t)


mu0 = mobility_law(T_FILM)
assert abs(thermal_mobility(w_bare, T_FILM) / mu0 - 1) < 1e-6
mu_ph = thermal_mobility(w_phonon, T_FILM)
t_cross = T_FILM * (mu_ph / mu0)**0.2
assert abs(thermal_mobility(w_phonon, t_cross) / mobility_law(t_cross) - 1) < 1e-6
tau0 = H2M * HBAR / (slope(T_FILM)**2 * S0)
k_mean = math.sqrt(4 * KT / H2M)

print(f"film t = {T_FILM} nm, T = {TEMP:.0f} K, n = {DENS*1e14:.1e} cm^-2")
print(f"masses m_z = {MZ}, m_t = {MT} (electron masses)")
print(f"rms per interface = {RMS_SIDE} nm, L = {LCORR} nm")
print(f"thickness rms D = {math.sqrt(D2):.4f} nm, D/t = {math.sqrt(D2)/T_FILM:.4f}")
print(f"S0 = {S0:.4f} nm^4")
print(f"E1 = {e1(T_FILM):.5f} eV; slope F = {slope(T_FILM):.5f} eV/nm")
print(f"rms energy fluctuation F*D = {slope(T_FILM)*math.sqrt(D2):.5f} eV")
print(f"kT = {KT:.5f} eV; scattering time = {tau0:.2f} fs")
print(f"mobility from t^6 law = {mu0:.1f} cm2/Vs")
for tt in (1.5, 2.0, 2.5, 3.0, 4.0):
    print(f"t = {tt} nm: t^6 law {mobility_law(tt):.1f}, "
          f"phonon {thermal_mobility(w_phonon, tt):.0f} cm2/Vs")
print(f"t^6 law equals phonon mobility at t = {t_cross:.3f} nm")
print("Tests: numerical value / formula")
print(f"slope of diagonalized well: {slope_num/slope(T_FILM):.6f}")
for qx, ratio in split_ratio.items():
    print(f"corrugated-film splitting, q = {qx} nm^-1: {ratio:.5f}")
print(f"wave test: {NREAL} films, cell {CELL} nm, D = {SIDE_STEP*2**0.5:.3f} nm")
print(f"wave test: k = {K_WAVE:.4f} nm^-1")
print(f"wave decay, t = {T_A} nm: {rate_a*1e3:.3f} /ps, ratio {rate_a/pred_a:.3f}")
print(f"wave decay, t = {T_B} nm: {rate_b*1e3:.3f} /ps, ratio {rate_b/pred_b:.3f}")
print(f"thickness power from wave decay = {wave_power:.2f}")
print("Neglected effects: mobility (cm2/Vs), local power of t")
for label, fun in (("bare law", w_bare), ("finite L only", w_range),
                   ("screening only", w_screen),
                   ("finite barrier only", w_barrier),
                   ("nonlinear E1 only", w_nonlin),
                   ("roughness, all four", w_rough_all),
                   ("acoustic phonons alone", w_phonon),
                   ("charged centres alone, Born approximation", w_charge),
                   ("all scattering, charges in Born approximation", w_total)):
    print(f"{label}: {thermal_mobility(fun, T_FILM):.1f}, "
          f"{local_power(fun, T_FILM):.2f}")
print(f"barrier = {BARRIER} eV, oxide mass = {M_OX} electron masses")
print(f"permittivities: silicon {EPS_SI}, oxide {EPS_OX}")
print(f"phonons: {DEF_POT} eV, {RHO:.0f} kg/m3, {V_SOUND:.0f} m/s")
print(f"charged centres = {N_CHARGE*1e14:.1e} cm^-2")
print(f"k at energy 2kT = {k_mean:.4f} nm^-1; kL = {k_mean*LCORR:.3f}")
print(f"k*(mean free path) at 2kT, bare law = {4*KT*tau0/HBAR:.2f}")
print(f"degeneracy n/(DOS kT) = {DENS*math.pi*H2M/(2*KT):.4f}")
print(f"gap to second subband = {3*e1(T_FILM):.4f} eV")
print(f"gap to light-m_z valleys = {e1(T_FILM)*(MZ/MT-1):.4f} eV")
print(f"field drop e^2 n t/eps = {E2_EPS0*DENS*T_FILM/EPS_SI*1e3:.2f} meV")
print("tests ok")
```

Running it gives:

```
film t = 2.0 nm, T = 150 K, n = 1.0e+11 cm^-2
masses m_z = 0.916, m_t = 0.19 (electron masses)
rms per interface = 0.2 nm, L = 1.3 nm
thickness rms D = 0.2828 nm, D/t = 0.1414
S0 = 0.4247 nm^4
E1 = 0.10263 eV; slope F = 0.10263 eV/nm
rms energy fluctuation F*D = 0.02903 eV
kT = 0.01293 eV; scattering time = 59.01 fs
mobility from t^6 law = 546.2 cm2/Vs
t = 1.5 nm: t^6 law 97.2, phonon 1546 cm2/Vs
t = 2.0 nm: t^6 law 546.2, phonon 2062 cm2/Vs
t = 2.5 nm: t^6 law 2083.7, phonon 2577 cm2/Vs
t = 3.0 nm: t^6 law 6221.8, phonon 3093 cm2/Vs
t = 4.0 nm: t^6 law 34958.4, phonon 4124 cm2/Vs
t^6 law equals phonon mobility at t = 2.609 nm
Tests: numerical value / formula
slope of diagonalized well: 1.000050
corrugated-film splitting, q = 0.6 nm^-1: 1.00002
corrugated-film splitting, q = 3.0 nm^-1: 0.99935
wave test: 36 films, cell 1.5 nm, D = 0.080 nm
wave test: k = 0.3054 nm^-1
wave decay, t = 1.5 nm: 3.102 /ps, ratio 0.961
wave decay, t = 1.8 nm: 1.053 /ps, ratio 0.974
thickness power from wave decay = 5.93
Neglected effects: mobility (cm2/Vs), local power of t
bare law: 546.2, 6.00
finite L only: 646.0, 6.00
screening only: 695.7, 5.90
finite barrier only: 900.4, 5.51
nonlinear E1 only: 394.8, 6.75
roughness, all four: 966.8, 6.17
acoustic phonons alone: 2061.9, 1.00
charged centres alone, Born approximation: 9182.6, 0.89
all scattering, charges in Born approximation: 565.5, 4.14
barrier = 3.1 eV, oxide mass = 0.5 electron masses
permittivities: silicon 11.7, oxide 3.9
phonons: 12.0 eV, 2330 kg/m3, 9000 m/s
charged centres = 1.0e+10 cm^-2
k at energy 2kT = 0.3591 nm^-1; kL = 0.467
k*(mean free path) at 2kT, bare law = 4.64
degeneracy n/(DOS kT) = 0.0487
gap to second subband = 0.3079 eV
gap to light-m_z valleys = 0.3921 eV
field drop e^2 n t/eps = 3.09 meV
tests ok
```
